## Question

I am modelling a graded Hg$_{1-x}$Cd$_x$Te absorber at 77 K, in which the composition $x$ changes smoothly with the position $z$. I started from

$$J_n=q\mu_n nF+qD_n\frac{dn}{dz},$$

but in equilibrium this gives me an electron current that does not vanish. Which terms are missing when the electron affinity, the gap and the densities of states all depend on position? And do electrons and holes feel the same field?

## Answer

The missing terms come from the gradients of the band edge and of the effective density of states. They differ for the two carriers, so electrons and holes have different effective fields. The derivation below starts from the carrier distribution, because the effective mass may depend on position too.

### Premises and conventions

- $q>0$ is the elementary charge, and a current density is positive along $+z$.
- The temperature $T$ is uniform, the state is steady, there is no magnetic field, and all quantities vary along $z$ alone.
- $\psi$ is the electrostatic potential and $F=-d\psi/dz$ the electric field. The local vacuum level is $E_0=-q\psi$, so $dE_0/dz=qF$.
- The affinity $\chi(z)$ and the gap $E_g(z)$ are differentiable and fix the band edges:

$$E_c=E_0-\chi,\qquad E_v=E_0-\chi-E_g .$$

- Each band is parabolic and isotropic, with a mass $m_c(z)$ or $m_v(z)$ and twofold spin degeneracy. Carriers move semiclassically and obey Boltzmann statistics.
- Scattering is described by a relaxation time $\tau(z)$ that does not depend on energy. Currents are kept to first order in $\tau$.

### Step 1: the current follows the quasi-Fermi level

An electron with wavevector $\mathbf k$ has the energy

$$H(z,\mathbf k)=E_c(z)+\frac{\hbar^2k^2}{2m_c(z)} .$$

Its velocity is $v_z=\hbar^{-1}\partial H/\partial k_z$, and its wavevector changes at the rate $\dot k_z=-\hbar^{-1}\partial H/\partial z$. The steady Boltzmann equation is therefore

$$\frac1\hbar\frac{\partial H}{\partial k_z}\frac{\partial f}{\partial z}-\frac1\hbar\frac{\partial H}{\partial z}\frac{\partial f}{\partial k_z}=-\frac{f-f_0}{\tau},\qquad f_0=e^{-(H-E_{Fn})/k_BT}.$$

To first order in $\tau$, $f$ may be replaced by $f_0$ on the left. The derivatives needed are

$$\frac{\partial f_0}{\partial z}=\frac{f_0}{k_BT}\left(\frac{dE_{Fn}}{dz}-\frac{\partial H}{\partial z}\right),\qquad \frac{\partial f_0}{\partial k_z}=-\frac{f_0}{k_BT}\frac{\partial H}{\partial k_z}.$$

On insertion, the two terms with $\partial H/\partial z$ cancel, including the part that comes from $dm_c/dz$. What remains is

$$f-f_0=-\frac{\tau v_z f_0}{k_BT}\frac{dE_{Fn}}{dz}.$$

This correction is odd in $k_z$, so it does not change the density. The distribution $f_0$ is even in $k_z$, so it carries no current. Summing $-qv_z(f-f_0)$ over the states gives

$$J_n=\frac{q\tau}{k_BT}\,n\langle v_z^2\rangle\frac{dE_{Fn}}{dz}.$$

The Maxwellian average is $\langle v_z^2\rangle=k_BT/m_c$. With $\mu_n=q\tau/m_c$,

$$J_n=\mu_n n\frac{dE_{Fn}}{dz}.$$

For holes, the particle energy is $-E_v+\hbar^2k^2/(2m_v)$, and $-E_{Fp}$ takes the place of $E_{Fn}$. The same steps, with the hole relaxation time $\tau_p$, give a particle flux $-(\tau_p/m_v)\,p\,d(-E_{Fp})/dz$. Multiplying by the charge $+q$ and setting $\mu_p=q\tau_p/m_v$ yields

$$J_p=\mu_p p\frac{dE_{Fp}}{dz}.$$

### Step 2: relate the quasi-Fermi levels to the densities

Integrating $f_0$ over the wavevectors gives

$$n=2\int\frac{d^3k}{(2\pi)^3}f_0=N_c\,e^{(E_{Fn}-E_c)/k_BT},\qquad N_c=2\left(\frac{m_ck_BT}{2\pi\hbar^2}\right)^{3/2}.$$

For holes, likewise,

$$p=N_v\,e^{(E_v-E_{Fp})/k_BT},$$

where $N_v$ has the same form with $m_v$. Solving for the levels,

$$E_{Fn}=E_0-\chi+k_BT\ln\frac n{N_c},$$

$$E_{Fp}=E_0-\chi-E_g-k_BT\ln\frac p{N_v}.$$

### Step 3: differentiate

With $dE_0/dz=qF$ and uniform $T$,

$$\frac{dE_{Fn}}{dz}=qF-\frac{d\chi}{dz}+\frac{k_BT}{n}\frac{dn}{dz}-k_BT\frac{d\ln N_c}{dz},$$

$$\frac{dE_{Fp}}{dz}=qF-\frac{d(\chi+E_g)}{dz}-\frac{k_BT}{p}\frac{dp}{dz}+k_BT\frac{d\ln N_v}{dz}.$$

Multiply the first line by $\mu_n n$ and the second by $\mu_p p$, and define $D_{n,p}=k_BT\mu_{n,p}/q$. The result is

$$\boxed{J_n=q\mu_n n\left[F-\frac1q\frac{d\chi}{dz}-\frac{k_BT}{q}\frac{d\ln N_c}{dz}\right]+qD_n\frac{dn}{dz}}$$

$$\boxed{J_p=q\mu_p p\left[F-\frac1q\frac{d(\chi+E_g)}{dz}+\frac{k_BT}{q}\frac{d\ln N_v}{dz}\right]-qD_p\frac{dp}{dz}}$$

Call the brackets the quasi-fields $F_n^*$ and $F_p^*$. If $\chi$, $E_g$, $N_c$ and $N_v$ are uniform, both reduce to $F$, and your starting equation is recovered.

### How the two quasi-fields differ

Subtracting the brackets removes both $F$ and $\chi$:

$$F_n^*-F_p^*=\frac1q\frac{dE_g}{dz}-\frac{k_BT}{q}\frac{d\ln(N_cN_v)}{dz}=-\frac{k_BT}{q}\frac{d\ln n_i^2}{dz},$$

where $n_i^2=N_cN_ve^{-E_g/k_BT}$. The carriers therefore feel different quasi-fields wherever $n_i$ has a gradient.

### Why your equilibrium current did not vanish

In equilibrium $E_{Fn}=E_{Fp}=E_F$ is constant, so Step 1 gives $J_n=J_p=0$. The boxed electron equation then requires $qD_n\,dn/dz=-q\mu_n nF_n^*$. Putting this into your equation leaves

$$J_{\text{plain}}=q\mu_n n\,(F-F_n^*)=\mu_n n\left[\frac{d\chi}{dz}+k_BT\frac{d\ln N_c}{dz}\right].$$

This spurious current is the contribution of the two omitted terms, with its sign reversed.

### Numbers for a graded absorber at 77 K

Take a p-type model absorber in equilibrium. All its parameters are assumed, so the results belong to the model:

- thickness $L=$ 8000 nm;
- gap falling linearly from 140 meV at $z=0$ to 100 meV at $z=L$;
- affinity rising linearly by 30 meV over the same distance;
- electron mass proportional to the gap, with $m_c=$ 0.01 free-electron masses at $z=0$;
- uniform hole mass of 0.5 free-electron masses;
- doping profile chosen so that $p=$ 10¹⁶ cm$^{-3}$ is uniform;
- electron mobility at mid-plane 10⁵ cm$^2$/(V s).

**Statistics.** The hole density of states is $N_v=$ 1.15 × 10¹⁸ cm$^{-3}$. At this hole density, the Fermi–Dirac integral of order 1/2 agrees with the Boltzmann exponential within 1 percent. The same holds for the electrons at $z=L$, where $n/N_c=(N_v/p)\,e^{-E_g/k_BT}$ is largest.

**Electric field.** Since $J_p=0$ while $p$ and $N_v$ are uniform, the hole quasi-field is zero. Hence

$$F=\frac1q\frac{d(\chi+E_g)}{dz},$$

which equals -12.5 V/cm.

**Electron quasi-field.** Because $N_c\propto m_c^{3/2}\propto E_g^{3/2}$,

$$\frac{d\ln N_c}{dz}=\frac{3}{2E_g}\frac{dE_g}{dz}.$$

At mid-plane the gap is 120 meV and $k_BT=$ 6.64 meV. The contributions are:

| Term | Value (V/cm) |
|---|---:|
| $F$ | -12.5 |
| $-(1/q)\,d\chi/dz$ | -37.5 |
| $-(k_BT/q)\,d\ln N_c/dz$ | 4.1 |
| **$F_n^*$** | **-45.9** |

The drift force on an electron is $-qF_n^*$. It points along $+z$, towards the narrower gap. The density-of-states term opposes it, because $N_c$ falls in that direction.

**Current balance.** The equilibrium electron density is $n=n_i^2/p$, which at mid-plane is 4.18 × 10⁹ cm$^{-3}$. The drift part $q\mu_n nF_n^*$ is −0.00307 A/cm$^2$, and the diffusion part $qD_n\,dn/dz$ is 0.00307 A/cm$^2$. They cancel, as equilibrium requires.

Your original equation keeps the same diffusion part but uses $F$ for the drift. For this model it gives a false equilibrium current of 0.00223 A/cm$^2$.